# Why one PAW projector fails above an X-ray absorption edge: a numerical check

```python
"""
Result under test: a PAW reconstruction with N partial waves in the p channel
gives the 1s -> p absorption amplitude exactly at its N reference energies.
Near a reference energy the amplitude error is linear in the energy distance,
while the phase-shift error is quadratic.  One wave fails far above the edge
because the radial function changes shape between the core region and the
sphere boundary; more waves reduce the error.

Model: V(r) = -(Z e^2/r)(1 - r/R)^2 for r < R, zero outside.
Internal units: hbar = m = e = 1 (lengths in Bohr radii, energies in hartree).
Radial p functions are u(r) = r^2 w(r); arrays hold w on Chebyshev points.
Energies are measured from the continuum threshold.
"""
import numpy as np
from numpy.polynomial.chebyshev import chebvander
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.special import spherical_jn, spherical_yn

HARTREE = physical_constants["Hartree energy in eV"][0]
Z, R = 8.0, 1.5
REFS = [5.0, 45.0, 85.0]          # reference energies in eV

# Chebyshev points on [0, R], differentiation matrix, quadrature weights
n = 60
x = np.cos(np.pi * np.arange(n + 1) / n)
sign = np.ones(n + 1)
sign[[0, -1]] = 2.0
sign *= (-1.0) ** np.arange(n + 1)
Dx = np.outer(sign, 1 / sign) / (x[:, None] - x[None, :] + np.eye(n + 1))
Dx -= np.diag(Dx.sum(axis=1))
r = R * (1 - x) / 2
D = -2 / R * Dx
D2 = D @ D
moments = np.array([2 / (1 - k * k) if k % 2 == 0 else 0.0
                    for k in range(n + 1)])
weight = R / 2 * np.linalg.solve(chebvander(x, n).T, moments)
w4 = weight * r**4                # weight for integrals of u_a * u_b
rV = -Z * (1 - r / R) ** 2        # r times the true potential


def regular_solution(K):
    """Null vector of the radial equation imposed at all points but r = R."""
    rows = K[:-1] / np.linalg.norm(K[:-1], axis=1)[:, None]
    return np.linalg.qr(rows.T, mode="complete")[0][:, -1]


def driven_solution(K, source):
    """One regular solution of (T + V - E) g = -r^2 * source."""
    size = np.linalg.norm(K[:-1], axis=1)
    rhs = 2 * r[:-1] * source[:-1] / size
    return np.linalg.lstsq(K[:-1] / size[:, None], rhs, rcond=None)[0]


def p_operator(r_times_V, E):
    """-2/r times (T + V - E), acting on w for l = 1."""
    return r[:, None] * D2 + 4 * D + np.diag(2 * E * r - 2 * r_times_V)


def outer_coefficients(u, du, E):
    """Coefficients of the two free p waves (sine-like, cosine-like)."""
    k = np.sqrt(2 * E)
    y = k * R
    S = y * spherical_jn(1, y)
    dS = spherical_jn(1, y) + y * spherical_jn(1, y, derivative=True)
    C = -y * spherical_yn(1, y)
    dC = -spherical_yn(1, y) - y * spherical_yn(1, y, derivative=True)
    return np.array([du / k * C - u * dC, u * dS - du / k * S])


def normalize(w, E):
    """Scale w to unit amplitude outside; return w and the unit vector."""
    u = R**2 * w[-1]
    du = 2 * R * w[-1] + R**2 * (D[-1] @ w)
    v = outer_coefficients(u, du, E)
    size = np.linalg.norm(v)
    return w / size, v / size


def exact_wave(E):
    w, v = normalize(regular_solution(p_operator(rV, E)), E)
    s = np.sign(w[0])
    return s * w, s * v


# 1s core state by inverse iteration, with a node imposed at r = R
A0 = (-0.5 * (r[:, None] * D2 + 2 * D) + np.diag(rV))[:-1, :-1]
shift = -Z**2 / 2 + 2 * Z / R
core = np.exp(-Z * r[:-1])
for _ in range(40):
    new = np.linalg.solve(A0 - shift * np.diag(r[:-1]), r[:-1] * core)
    E_core = shift + (core @ new) / (new @ new)
    core = new / np.linalg.norm(new)
core = np.append(core, 0.0)
core *= np.sign(core[0]) / np.sqrt(weight @ (r * core) ** 2)


def dipole(w):
    return w4 @ (core * w)


# Test: core energy against finite-difference diagonalization
points = 3000
h = R / points
rg = h * np.arange(1, points)
E_fd = eigh_tridiagonal(1 / h**2 - Z / rg * (1 - rg / R) ** 2,
                        np.full(points - 2, -0.5 / h**2),
                        select="i", select_range=(0, 0))[0][0]
assert abs(E_fd / E_core - 1) < 1e-4      # grid error is of order (Z h)^2

# Test: continuum wave against direct outward integration
E_test = 50 / HARTREE
w_test, v_test = exact_wave(E_test)
a1 = -Z / 2
a2 = (-2 * Z * a1 + 4 * Z / R - 2 * E_test) / 10
r0 = 1e-3
ode = solve_ivp(
    lambda s, y: [y[1], (2 / s**2 - 2 * Z / s * (1 - s / R) ** 2
                         - 2 * E_test) * y[0]],
    (r0, R), [r0**2 * (1 + a1 * r0 + a2 * r0**2),
              2 * r0 + 3 * a1 * r0**2 + 4 * a2 * r0**3],
    method="DOP853", rtol=1e-10, atol=1e-16)
v_ode = outer_coefficients(ode.y[0, -1], ode.y[1, -1], E_test)
v_ode /= np.linalg.norm(v_ode)
assert abs(v_ode[0] * v_test[1] - v_ode[1] * v_test[0]) < 1e-6

# Test: length form of the dipole integral against its velocity form
dcore = D @ core
velocity = (-(weight * r**3) @ (dcore * w_test)
            + 0.5 * R * dcore[-1] * R * R**2 * w_test[-1])
length = (E_test - E_core) * dipole(w_test)
assert abs(velocity / length - 1) < 1e-6


def build_paw(refs_eV, depth=0.0):
    """PAW data for given reference energies and local potential depth."""
    E = np.array(refs_eV) / HARTREE
    V_loc = -depth * (1 - (r / R) ** 2) ** 2
    phi, smooth, chi = [], [], []
    for i, e in enumerate(E):
        w = exact_wave(e)[0]
        # every smooth wave has its own source shape, zero at r = R
        shape = (1 - (r / R) ** 2) ** (i + 1)
        K = p_operator(r * V_loc, e)
        free = regular_solution(K)
        driven = driven_solution(K, shape)
        a, b = np.linalg.solve([[free[-1], driven[-1]],
                                [D[-1] @ free, D[-1] @ driven]],
                               [w[-1], D[-1] @ w])
        phi.append(w)
        smooth.append(a * free + b * driven)
        chi.append(b * shape)
    phi, smooth, chi = map(np.array, (phi, smooth, chi))
    B = (smooth * w4) @ chi.T
    assert np.linalg.cond(B) < 1e8        # sources must be independent
    dS = (phi * w4) @ phi.T - (smooth * w4) @ smooth.T
    dH = B + dS * E[None, :]
    assert np.max(abs(dH - dH.T)) < 1e-6 * np.max(abs(dH))
    proj = np.linalg.inv(B).T @ chi
    overlap = np.eye(len(E)) + dS @ ((proj * w4) @ proj.T)
    return dict(phi=phi, proj=proj, dS=dS, dH=dH, rV=r * V_loc,
                m=np.array([dipole(w) for w in phi]),
                s_min=min(1.0, np.linalg.eigvals(overlap).real.min()))


def smooth_wave(paw, E, v_exact):
    """Solve the PAW equation; return the wave and the phase error (rad)."""
    K = p_operator(paw["rV"], E)
    strength = paw["dH"] - E * paw["dS"]
    K = K - 2 * r[:, None] * (paw["proj"].T @ strength @ (paw["proj"] * w4))
    w, v = normalize(regular_solution(K), E)
    s = 1.0 if v @ v_exact > 0 else -1.0
    v = s * v
    return s * w, np.arcsin(v_exact[0] * v[1] - v_exact[1] * v[0])


def amplitude(paw, w):
    return paw["m"] @ ((paw["proj"] * w4) @ w)


def errors(paw, E):
    """Relative amplitude error and phase error at energy E (hartree)."""
    w, v = exact_wave(E)
    ws, phase = smooth_wave(paw, E, v)
    return np.array([amplitude(paw, ws) / dipole(w) - 1, phase])


def rms(a):
    return np.sqrt(np.mean(np.asarray(a) ** 2))


paws = {N: build_paw(REFS[:N]) for N in (1, 2, 3)}

# Test: exact amplitude and phase at every reference energy
for N, paw in paws.items():
    for e in REFS[:N]:
        assert max(np.abs(errors(paw, e / HARTREE))) < 1e-5


# Test: simple zero of the amplitude error, double zero of the phase error
def two_sided(paw, step):
    """Geometric mean of the errors at equal distance on both sides."""
    E = REFS[0] / HARTREE
    return np.sqrt(np.abs(errors(paw, E + step) * errors(paw, E - step)))


powers = {}
for N in (1, 2):
    powers[N] = np.log2(two_sided(paws[N], 0.01) / two_sided(paws[N], 0.005))
    assert abs(powers[N][0] - 1) < 0.1 and abs(powers[N][1] - 2) < 0.1

# Energy scan
grid = np.arange(1, 101)
exact = [exact_wave(e / HARTREE) for e in grid]
M = np.array([dipole(w) for w, v in exact])
full = {N: np.array([errors(p, e / HARTREE) for e in grid])
        for N, p in paws.items()}

# One or two projectors acting on the smooth wave of the three-wave problem
common = [smooth_wave(paws[3], e / HARTREE, exact[i][1])[0]
          for i, e in enumerate(grid)]
recon = {N: np.array([amplitude(paws[N], w) for w in common]) / M - 1
         for N in (1, 2, 3)}

# One wave with the exact amplitude at the nucleus
w_first = paws[1]["phi"][0]
nuclear = np.array([w[0] / w_first[0] for w, v in exact]) \
    * paws[1]["m"][0] / M - 1

# Best least-squares fit of the exact wave by N all-electron partial waves
root = np.sqrt(w4)
misfit = {}
for N in (1, 2, 3):
    basis = np.linalg.qr((paws[N]["phi"] * root).T)[0]
    misfit[N] = np.array([
        np.linalg.norm(root * w - basis @ (basis.T @ (root * w)))
        / np.linalg.norm(root * w) for w, v in exact])

total = {N: rms(full[N][:, 0]) for N in (1, 2, 3)}
high = grid >= 50
assert total[1] > total[2] > total[3]
assert rms(recon[1]) > rms(recon[3])
assert rms(misfit[1]) > rms(misfit[2]) > rms(misfit[3])
assert rms(nuclear[high]) < rms(full[1][high, 0])
assert rms(nuclear[high]) < rms(recon[1][high])

# Controls: another local potential, another single reference energy
other = {N: rms([errors(build, e / HARTREE)[0] for e in grid])
         for N, build in ((N, build_paw(REFS[:N], 1.0)) for N in (1, 2, 3))}
assert other[1] > other[3]
moved = build_paw([REFS[1]])
moved_edge = errors(moved, REFS[0] / HARTREE)[0]
moved_rms = rms([errors(moved, e / HARTREE)[0] for e in grid])
assert abs(moved_edge) > 1e-3

intensity = (1 + full[1][:, 0]) ** 2 - 1
first_bad = next((e for e, d in zip(grid, intensity)
                  if e > REFS[0] and abs(d) > 0.1), np.nan)
strength = M**2 * 2 / (np.pi * np.sqrt(2 * grid / HARTREE)) / HARTREE

print(f"nuclear charge Z = {Z:.0f}, sphere radius R = {R} Bohr")
print("reference energies (eV):", *REFS)
print(f"1s core energy = {E_core * HARTREE:.2f} eV = {E_core:.4f} hartree")
print(f"absorption maximum on the 1 eV grid at {grid[np.argmax(strength)]} eV")
rows = [2, 10, 20, 30, 50, 65, 75, 100]
print("E (eV) | strength (1e-4 Bohr^2/eV) | amplitude error (%) N=1,2,3")
for e in rows:
    i = e - 1
    print(f"{e:4d} {1e4 * strength[i]:9.4f}",
          *(f"{100 * full[N][i, 0]:9.3f}" for N in (1, 2, 3)))
print("E (eV) | phase error (mrad) N=1,2,3 | shape misfit (%) N=1,2,3")
for e in rows:
    i = e - 1
    print(f"{e:4d}", *(f"{1e3 * full[N][i, 1]:9.3f}" for N in (1, 2, 3)),
          *(f"{100 * misfit[N][i]:8.3f}" for N in (1, 2, 3)))
print("errors (%): 1 and 2 projectors on the 3-wave smooth function;")
print("   last column: 1 wave with exact amplitude at the nucleus")
for e in rows:
    i = e - 1
    print(f"{e:4d} {100 * recon[1][i]:9.3f} {100 * recon[2][i]:9.3f}"
          f" {100 * nuclear[i]:9.3f}")
print("rms amplitude error 1-100 eV (%), N=1,2,3:",
      *(f"{100 * total[N]:.3f}" for N in (1, 2, 3)))
print("same, local potential 1 hartree deep (%):",
      *(f"{100 * other[N]:.3f}" for N in (1, 2, 3)))
print("rms on the 3-wave smooth function (%), N=1,2,3:",
      *(f"{100 * rms(recon[N]):.3f}" for N in (1, 2, 3)))
print(f"rms 50-100 eV (%): one wave {100 * rms(full[1][high, 0]):.2f},"
      f" exact nuclear amplitude {100 * rms(nuclear[high]):.2f}")
print(f"above the reference, one-wave intensity error first exceeds 10 % at {first_bad} eV")
print(f"single wave moved to {REFS[1]} eV: error at {REFS[0]} eV ="
      f" {100 * moved_edge:.2f} %, rms = {100 * moved_rms:.2f} %")
for N in (1, 2):
    print(f"powers near {REFS[0]} eV, N={N}: amplitude {powers[N][0]:.3f},"
          f" phase {powers[N][1]:.3f}")
print("lowest eigenvalue of the PAW overlap, N=1,2,3:",
      *(f"{paws[N]['s_min']:.3f}" for N in (1, 2, 3)))
print("finished without a failed check")
```

Output:

```
nuclear charge Z = 8, sphere radius R = 1.5 Bohr
reference energies (eV): 5.0 45.0 85.0
1s core energy = -598.78 eV = -22.0048 hartree
absorption maximum on the 1 eV grid at 2 eV
E (eV) | strength (1e-4 Bohr^2/eV) | amplitude error (%) N=1,2,3
   2   58.3079    31.112     0.166     0.028
  10    2.6502   -11.107     0.402    -0.028
  20    1.6627   -24.619     0.994    -0.052
  30    1.3522   -34.164     1.070    -0.044
  50    1.0953   -47.359    -0.690     0.017
  65    0.9972   -54.264    -3.694     0.052
  75    0.9483   -57.967    -6.355     0.046
 100    0.8507   -65.141   -14.348    -0.179
E (eV) | phase error (mrad) N=1,2,3 | shape misfit (%) N=1,2,3
   2  -239.124    -4.290    -0.046    5.935    0.612    0.052
  10   -19.913    -0.340    -0.003   10.476    0.900    0.069
  20   -93.333    -0.922    -0.006   32.496    2.054    0.139
  30  -180.702    -0.704    -0.004   53.216    2.080    0.121
  50  -368.609    -0.178    -0.000   81.677    1.132    0.043
  65  -511.952    -4.097    -0.003   91.977    5.350    0.119
  75  -606.645   -10.959    -0.002   95.637    8.619    0.098
 100  -835.909   -48.523    -0.027   99.389   17.828    0.316
errors (%): 1 and 2 projectors on the 3-wave smooth function;
   last column: 1 wave with exact amplitude at the nucleus
   2     8.538    -1.671    -1.088
  10   -13.947     2.240     1.833
  20   -40.808     4.710     5.572
  30   -66.277     4.618     9.408
  50  -112.990    -2.655    17.373
  65  -144.289   -13.684    23.605
  75  -163.367   -23.379    27.882
 100  -204.788   -54.550    39.007
rms amplitude error 1-100 eV (%), N=1,2,3: 46.533 5.676 0.051
same, local potential 1 hartree deep (%): 46.658 5.646 0.051
rms on the 3-wave smooth function (%), N=1,2,3: 125.318 21.238 0.051
rms 50-100 eV (%): one wave 57.61, exact nuclear amplitude 28.70
above the reference, one-wave intensity error first exceeds 10 % at 7 eV
single wave moved to 45.0 eV: error at 5.0 eV = -97.01 %, rms = 201.76 %
powers near 5.0 eV, N=1: amplitude 1.002, phase 2.005
powers near 5.0 eV, N=2: amplitude 0.997, phase 2.004
lowest eigenvalue of the PAW overlap, N=1,2,3: 1.000 1.000 0.953
finished without a failed check
```
